# Comment on Hole Warping and Mobility Direction on (001) Silicon: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: in a hole layer on unstrained (001) silicon whose envelope
Hamiltonian and scattering are fourfold symmetric, the linear conductivity
tensor at zero magnetic field is isotropic although the subbands are warped.

Symbols: x=[100], y=[010], z=depth into silicon; energies are hole energies
(eV), lengths nm, wave numbers 1/nm; g1,g2,g3 = Luttinger parameters;
L,M,N = the same information in the X,Y,Z orbital basis, unit hbar^2/2m;
tau = relaxation time; mobility = e tau/hbar^2 * sum v v (-df/dE) / density,
with v = dE/dk. The angular mesh has no fourfold and no mirror symmetry.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

e = const.e
HB2M = const.hbar**2 / (2 * const.m_e) / e * 1e18      # hbar^2/2m, eV nm^2
TEMP = 300.0
KT = const.k * TEMP / e
# rough typical silicon parameters
g1, g2, g3 = 4.285, 0.339, 1.446
SPIN_ORBIT = 0.044                                    # eV
DEF_B, DEF_D = -2.1, -4.85                            # eV
S11, S12, S44 = 7.68e-3, -2.14e-3, 12.6e-3            # 1/GPa
KAPPA, LATTICE = 11.7, 0.543                          # -, nm
# chosen working point
P_CM2, NDEP_CM2, TAU = 5e12, 1.6e12, 20e-15
P = P_CM2 * 1e-14                                     # 1/nm^2
FIELD = e * (NDEP_CM2 + P_CM2 / 3) * 1e4 / (KAPPA * const.epsilon_0) * 1e-9
L, M, N = g1 + 4 * g2, g1 - 2 * g2, 6 * g3

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)


def sym(i, j):
    a = np.zeros((3, 3))
    a[i, j] = a[j, i] = 1
    return a


def spin_orbit(delta):
    """Zero for the J=3/2 quartet, delta for the split-off pair."""
    total = np.zeros((6, 6), complex)
    for axis, s in enumerate((SX, SY, SZ)):
        i, j = (axis + 1) % 3, (axis + 2) % 3
        ang = np.zeros((3, 3), complex)
        ang[i, j], ang[j, i] = -1j, 1j
        total += np.kron(ang, s)
    return delta / 3 * (np.eye(6) - total)


def build(nb=14, width=10.0, field=FIELD, stress=0.0, terrace=0.0):
    """Coefficient matrices of 1, kx, ky, kx^2, ky^2, kx*ky (sine basis)."""
    n = np.arange(1, nb + 1)
    m = n[:, None]
    odd = (m + n) % 2 == 1
    d = np.where(odd, m * m - n * n, 1).astype(float)
    kz = np.where(odd, -4j * m * n / (width * d), 0)
    z = np.where(odd, -8 * width * m * n / (np.pi * d)**2, 0)
    z = z + width / 2 * np.eye(nb)
    kz2 = np.diag((n * np.pi / width)**2)
    one = np.eye(nb)

    def term(orb, zpart):
        return np.kron(np.kron(orb, np.eye(2)), zpart).astype(complex)

    h0 = HB2M * term(np.diag([M, M, L]), kz2) + field * term(np.eye(3), z)
    h0 += np.kron(spin_orbit(SPIN_ORBIT), one)
    # uniaxial stress along [110], GPa, tension positive
    exx, ezz, exy = (S11 + S12) / 2 * stress, S12 * stress, S44 / 4 * stress
    dx = DEF_B * (exx - ezz)
    dz = 2 * DEF_B * (ezz - exx)
    h0 -= term(np.diag([dx, dx, dz]) + np.sqrt(3) * DEF_D * exy * sym(0, 1), one)
    # twofold interface term of one atomic terrace, one layer below the wall
    amp = np.sqrt(2 / width) * np.sin(n * np.pi * (LATTICE / 4) / width)
    h0 += terrace * 2 * HB2M / LATTICE * term(sym(0, 1), np.outer(amp, amp))
    return (h0, HB2M * N * term(sym(0, 2), kz), HB2M * N * term(sym(1, 2), kz),
            HB2M * term(np.diag([L, M, M]), one),
            HB2M * term(np.diag([M, L, M]), one),
            HB2M * N * term(sym(0, 1), one))


def ham(c, kx, ky):
    return (c[0] + kx * c[1] + ky * c[2] + kx * kx * c[3]
            + ky * ky * c[4] + kx * ky * c[5])


def states(c, kx, ky, keep):
    en, vec = np.linalg.eigh(ham(c, kx, ky))
    vec = vec[:, :keep]
    hx = c[1] + 2 * kx * c[3] + ky * c[5]
    hy = c[2] + 2 * ky * c[4] + kx * c[5]
    vx = np.sum(vec.conj() * (hx @ vec), axis=0).real
    vy = np.sum(vec.conj() * (hy @ vec), axis=0).real
    return en[:keep], vx, vy


def transport(c, n_rad=20, n_ang=25, kmax=2.4, keep=16):
    """Half circle of angles; time reversal supplies the other half."""
    x, w = np.polynomial.legendre.leggauss(n_rad)
    k, wk = kmax * (x + 1) / 2, kmax * w / 2
    en, vx, vy, wt = [], [], [], []
    for phi in 0.1 + np.pi * np.arange(n_ang) / n_ang:
        for kk, ww in zip(k, wk):
            a, b, d = states(c, kk * np.cos(phi), kk * np.sin(phi), keep)
            en.append(a)
            vx.append(b)
            vy.append(d)
            wt.append(2 * kk * ww * np.pi / n_ang / (2 * np.pi)**2)
    en, vx, vy = map(np.array, (en, vx, vy))
    wt = np.array(wt)[:, None]
    ef = brentq(lambda u: np.sum(wt * expit((u - en) / KT)) - P, -1, 2)
    f = expit((ef - en) / KT)
    df = wt * f * (1 - f) / KT
    to_mu = e * TAU / const.m_e * 1e4 / (2 * HB2M * P)
    xx, yy, xy = [to_mu * np.sum(df * q) for q in (vx * vx, vy * vy, vx * vy)]
    unit = e**2 / const.hbar * 1e6                    # S/nm -> mS/um
    bal100 = unit * np.sum(df * abs(vx)) / 2
    bal110 = unit * np.sum(df * abs(vx + vy)) / np.sqrt(2) / 2
    speed = np.sqrt(np.sum(wt * f * (vx**2 + vy**2)) / P) * e * 1e-9 / const.hbar
    return dict(xx=xx, yy=yy, mean=(xx + yy) / 2, p110=(xx + yy) / 2 + xy,
                m110=(xx + yy) / 2 - xy, ef=ef, bal100=bal100, bal110=bal110,
                speed=speed)


def split110(r):
    return (r["p110"] - r["m110"]) / r["mean"]


def split100(r):
    return (r["xx"] - r["yy"]) / r["mean"]


# --- what symmetry leaves of an arbitrary tensor -------------------------
arb = np.array([[1.3, 0.7], [-0.2, 2.9]])
rot = np.array([[0.0, -1.0], [1.0, 0.0]])
powers = [np.linalg.matrix_power(rot, j) for j in range(4)]
four = sum(r @ arb @ r.T for r in powers) / 4
two = (arb + powers[2] @ arb @ powers[2].T) / 2
mirror = np.diag([1.0, -1.0])
full = (four + mirror @ four @ mirror) / 2
assert abs(four[0, 0] - four[1, 1]) < 1e-12 and abs(four[0, 1] + four[1, 0]) < 1e-12
assert abs(four[0, 1]) > 0.1 and np.allclose(two, arb)
assert np.allclose(full, np.trace(arb) / 2 * np.eye(2))


# --- bulk heavy-hole section against diagonalization ---------------------
def warp(phi):
    root = np.sqrt(g2**2 + 3 * (g3**2 - g2**2) * np.sin(2 * phi)**2 / 4)
    slope = -3 * (g3**2 - g2**2) * np.sin(4 * phi) / 2 / root
    return g1 - 2 * root, slope


for phi in (0.0, 0.3, np.pi / 4):
    cx, cy = np.cos(phi), np.sin(phi)
    orb = np.diag([L * cx**2 + M * cy**2, M * cx**2 + L * cy**2, M])
    orb = HB2M * (orb + N * cx * cy * sym(0, 1))
    low = np.linalg.eigvalsh(np.kron(orb, np.eye(2)) + spin_orbit(1e5))[0]
    assert abs(low / (HB2M * warp(phi)[0]) - 1) < 1e-4
bulk100, bulk110 = 1 / warp(0.0)[0], 1 / warp(np.pi / 4)[0]

# --- full elastic collision operator on the warped contour ---------------
npt = 202                                             # not a multiple of four
ang = 0.05 + 2 * np.pi * np.arange(npt) / npt
gg, gs = warp(ang)
kr = np.sqrt(KT / (HB2M * gg))
rad = np.array([np.cos(ang), np.sin(ang)])
tan = np.array([-np.sin(ang), np.cos(ang)])
vel = (2 * kr * gg * rad + kr * gs * tan).T
pos = (kr * rad).T
dens = 1 / gg


def collide(len_x, len_y):
    q = pos[:, None, :] - pos[None, :, :]
    rate = np.exp(-((len_x * q[..., 0])**2 + (len_y * q[..., 1])**2) / 4) * dens
    oper = np.diag(rate.sum(axis=1)) - rate
    path = np.linalg.lstsq(oper, vel, rcond=1e-12)[0]
    assert np.allclose(oper @ path, vel, atol=1e-8)
    return path, (vel * dens[:, None]).T @ path


path, tens = collide(1.5, 1.5)
life = np.sum(path * vel, axis=1) / np.sum(vel**2, axis=1)
life_ratio = life.max() / life.min()
coll_split = tens[0, 0] / tens[1, 1] - 1
assert abs(coll_split) < 1e-7 and abs(tens[0, 1] / tens[0, 0]) < 1e-7
assert life_ratio > 1.05
rough_tens = collide(2.0, 1.0)[1]
rough_split = rough_tens[0, 0] / rough_tens[1, 1] - 1
assert abs(rough_split) > 0.02

# --- steady drift at finite field: E = k^2 + b k^4 + c kx^2 ky^2, kT = 1 --
cb, cc = 0.1, -0.2
X, Y = np.meshgrid(np.linspace(-6, 6, 241), np.linspace(-6.3, 6.3, 301))


def toy_v(x, y):
    r2 = x * x + y * y
    return (2 * x + 4 * cb * x * r2 + 2 * cc * x * y * y,
            2 * y + 4 * cb * y * r2 + 2 * cc * y * x * x)


occ = np.exp(-(X**2 + Y**2 + cb * (X**2 + Y**2)**2 + cc * X**2 * Y**2))
occ /= occ.sum()


def drift(theta, kick):
    """kick = e*field*tau/hbar; free flights are exponentially distributed."""
    nx, ny = np.cos(theta), np.sin(theta)
    total = 0.0
    for s, w in zip(*np.polynomial.laguerre.laggauss(8)):
        vx, vy = toy_v(X + kick * s * nx, Y + kick * s * ny)
        total += w * np.sum(occ * (vx * nx + vy * ny))
    return total


linear = np.sum(occ * toy_v(X, Y)[0]**2)
assert abs(drift(0, 1e-3) / 1e-3 / linear - 1) < 1e-4
KICK = 0.3
toy_low = drift(np.pi / 4, 0.01) / drift(0, 0.01) - 1
toy_high = drift(np.pi / 4, KICK) / drift(0, KICK) - 1
cubic = drift(np.pi / 4, KICK) - drift(0, KICK)
assert abs(cubic / (6 * cc * KICK**3) - 1) < 1e-5
assert abs(toy_low) < 1e-3 < abs(toy_high)

# --- six-band subbands in the well ---------------------------------------
base = build()


def pair(kx, ky):
    return np.linalg.eigvalsh(ham(base, kx, ky))[:2].mean()


e0 = pair(0, 0)
airy = -ai_zeros(1)[0][0] * (HB2M * M * FIELD**2)**(1 / 3)
assert abs(e0 / airy - 1) < 1e-3
lev = np.linalg.eigvalsh(base[0])
here = np.linalg.eigvalsh(ham(base, 0.7, 0.2))[:12]
turned = np.linalg.eigvalsh(ham(base, -0.2, 0.7))[:12]
assert np.max(abs(here - turned)) < 1e-10
r = np.sqrt(0.5)


def mass(k, nx, ny):
    return HB2M * k * k / (pair(k * nx, k * ny) - e0)


centre100, centre110 = mass(0.004, 1, 0), mass(0.004, r, r)
KTEST = 0.8
far100, far110 = mass(KTEST, 1, 0), mass(KTEST, r, r)
assert abs(centre110 / centre100 - 1) < 1e-3
assert abs(far110 / far100 - 1) > 0.05
step = 1e-4
slope = (pair(0.5 + step, 0.3) - pair(0.5 - step, 0.3)) / (2 * step)
assert abs(states(base, 0.5, 0.3, 2)[1].mean() / slope - 1) < 1e-4

# --- mobility tensor, contrasts and neglected effects --------------------
ideal = transport(base)
fine = transport(build(nb=16, width=11.0), n_rad=24, n_ang=29, kmax=2.5, keep=20)
squeezed = transport(build(stress=-1.0))
terr_a = transport(build(terrace=1.0))
terr_b = transport(build(terrace=-1.0))
steeper = transport(build(field=1.2 * FIELD))
for res in (ideal, fine):
    assert abs(split100(res)) < 2e-3 and abs(split110(res)) < 2e-3
shift = fine["mean"] / ideal["mean"] - 1
assert abs(shift) < 0.01
bal_ratio = ideal["bal110"] / ideal["bal100"]
bal_fine = fine["bal110"] / fine["bal100"]
assert abs(bal_ratio - 1) > 0.01 and abs(bal_fine - bal_ratio) < 0.005
assert squeezed["p110"] / squeezed["m110"] > 1.2
assert abs(split110(terr_a)) > 0.005
assert abs(split110(terr_a) + split110(terr_b)) < 3e-3
free_path = ideal["speed"] * TAU * 1e9                # nm
lateral = KT / free_path * 1e4                        # eV/nm -> kV/cm

print(f"Luttinger parameters (rough): {g1} {g2} {g3}")
print(f"spin-orbit splitting (rough): {SPIN_ORBIT*1e3:.0f} meV")
print(f"deformation potentials b, d (rough): {DEF_B} {DEF_D} eV")
print(f"compliances s11 s12 s44 (rough): {S11:.5f} {S12:.5f} {S44:.5f} 1/GPa")
print(f"dielectric constant, lattice constant: {KAPPA}, {LATTICE} nm")
print(f"temperature, kT: {TEMP:.0f} K, {KT*1e3:.2f} meV")
print(f"hole density, depletion density: {P_CM2:.2e}, {NDEP_CM2:.2e} cm^-2")
print(f"well field: {FIELD*10:.3f} MV/cm")
print(f"relaxation time: {TAU*1e15:.0f} fs")
print(f"bulk heavy-hole mass [100], [110]: {bulk100:.3f}, {bulk110:.3f} m")
print(f"naive mobility ratio [100]/[110] from these: {bulk110/bulk100:.2f}")
print(f"collision model, lifetime max/min on contour: {life_ratio:.3f}")
print(f"collision model, sigma_xx/sigma_yy - 1: {coll_split:.1e}")
print(f"same with roughness lengths 2 and 1 nm: {rough_split:.3f}")
print(f"toy band drift [110]/[100] - 1, kick 0.01: {toy_low:.1e}")
print(f"toy band drift [110]/[100] - 1, kick {KICK}: {toy_high:.4f}")
print(f"lowest level, six-band and Airy: {e0*1e3:.2f}, {airy*1e3:.2f} meV")
print(f"next two pairs above it: {(lev[2]-e0)*1e3:.1f}, {(lev[4]-e0)*1e3:.1f} meV")
print(f"Fermi level above lowest level: {(ideal['ef']-e0)*1e3:.1f} meV")
print(f"subband mass at k=0 [100], [110]: {centre100:.4f}, {centre110:.4f} m")
print(f"apparent mass at k={KTEST}/nm [100], [110]: {far100:.3f}, {far110:.3f} m")
print(f"mobility [100], [010]: {ideal['xx']:.2f}, {ideal['yy']:.2f} cm2/Vs")
print(f"mobility [110], [1-10]: {ideal['p110']:.2f}, {ideal['m110']:.2f} cm2/Vs")
print(f"relative splits 100/010, 110/1-10: {split100(ideal):.1e}, {split110(ideal):.1e}")
print(f"same on finer mesh: {split100(fine):.1e}, {split110(fine):.1e}")
print(f"convergence shift of mobility: {100*shift:.3f} %")
print(f"ballistic conductance [100]: {ideal['bal100']:.3f} mS/um")
print(f"ballistic conductance [110]: {ideal['bal110']:.3f} mS/um")
print(f"ballistic ratio [110]/[100], base and finer: {bal_ratio:.4f}, {bal_fine:.4f}")
print(f"1 GPa compression on [110], mobility [110]: {squeezed['p110']:.1f} cm2/Vs")
print(f"1 GPa compression on [110], mobility [1-10]: {squeezed['m110']:.1f} cm2/Vs")
print(f"one terrace type, split 110/1-10: {100*split110(terr_a):.2f} %")
print(f"other terrace type, split 110/1-10: {100*split110(terr_b):.2f} %")
print(f"mobility change for 20 % higher well field: {100*(steeper['mean']/ideal['mean']-1):.1f} %")
print(f"lifetime broadening hbar/tau: {const.hbar/TAU/e*1e3:.1f} meV")
print(f"rms hole speed: {ideal['speed']*100:.2e} cm/s")
print(f"mean free path: {free_path:.2f} nm")
print(f"lateral field giving kT per free path: {lateral:.0f} kV/cm")
print("tests ok")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 269, in <module>
    assert abs(split100(res)) < 2e-3 and abs(split110(res)) < 2e-3
                                         ^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was the angular quadrature, not the symmetry argument: the test that the energies are unchanged by a 90 degree rotation had already passed, so only the sampling of directions could produce a false anisotropy. With 50 or 58 directions round the circle, high angular harmonics of the sharply warped subbands (48 and 52 for the first mesh) are misread as the second harmonic that a tensor contains. The main runs now use 202 and 182 directions, still without fourfold or mirror symmetry, a 50-direction result in the new basis is printed beside them, and every tested quantity and tolerance is unchanged. To pay for this, the Hamiltonian is brought to an equivalent real form and the sine basis is reduced from 14 to 12 functions (from 16 to 15 in the convergence run), which makes the basis slightly coarser. The convergence test does not bound the resulting error: the larger run also raises the cutoff in k, and a better basis lowers the mobility while a higher cutoff raises it. The two effects partly cancel in the 0.3 % shift, whereas the sine basis alone puts the mobility about 2 % too high. The isotropy does not depend on this.

Repair:

```diff
@@ -8,5 +8,6 @@
 L,M,N = the same information in the X,Y,Z orbital basis, unit hbar^2/2m;
 tau = relaxation time; mobility = e tau/hbar^2 * sum v v (-df/dE) / density,
-with v = dE/dk. The angular mesh has no fourfold and no mirror symmetry.
+with v = dE/dk. The angular mesh has no fourfold and no mirror symmetry, so
+isotropy appears only if the directions are sampled densely enough.
 """
 import numpy as np
@@ -34,4 +35,8 @@
 SY = np.array([[0, -1j], [1j, 0]])
 SZ = np.diag([1, -1]).astype(complex)
+# Time reversal times a half turn about z leaves k unchanged; in this basis
+# that symmetry is plain complex conjugation, so the Hamiltonian is real.
+SPIN_REAL = np.array([[1, 1j], [1, -1j]]) / np.sqrt(2)
+TO_REAL = np.kron(np.diag([1j, 1j, 1]), SPIN_REAL)
 
 
@@ -53,5 +58,5 @@
 
 
-def build(nb=14, width=10.0, field=FIELD, stress=0.0, terrace=0.0):
+def build(nb=12, width=10.0, field=FIELD, stress=0.0, terrace=0.0):
     """Coefficient matrices of 1, kx, ky, kx^2, ky^2, kx*ky (sine basis)."""
     n = np.arange(1, nb + 1)
@@ -78,8 +83,12 @@
     amp = np.sqrt(2 / width) * np.sin(n * np.pi * (LATTICE / 4) / width)
     h0 += terrace * 2 * HB2M / LATTICE * term(sym(0, 1), np.outer(amp, amp))
-    return (h0, HB2M * N * term(sym(0, 2), kz), HB2M * N * term(sym(1, 2), kz),
-            HB2M * term(np.diag([L, M, M]), one),
-            HB2M * term(np.diag([M, L, M]), one),
-            HB2M * N * term(sym(0, 1), one))
+    parts = (h0, HB2M * N * term(sym(0, 2), kz), HB2M * N * term(sym(1, 2), kz),
+             HB2M * term(np.diag([L, M, M]), one),
+             HB2M * term(np.diag([M, L, M]), one),
+             HB2M * N * term(sym(0, 1), one))
+    u = np.kron(TO_REAL, one)
+    parts = [u.conj().T @ a @ u for a in parts]
+    assert max(np.max(abs(a.imag)) for a in parts) < 1e-12
+    return [np.ascontiguousarray(a.real) for a in parts]
 
 
@@ -91,14 +100,14 @@
 def states(c, kx, ky, keep):
     en, vec = np.linalg.eigh(ham(c, kx, ky))
-    vec = vec[:, :keep]
+    vec = np.ascontiguousarray(vec[:, :keep])
     hx = c[1] + 2 * kx * c[3] + ky * c[5]
     hy = c[2] + 2 * ky * c[4] + kx * c[5]
-    vx = np.sum(vec.conj() * (hx @ vec), axis=0).real
-    vy = np.sum(vec.conj() * (hy @ vec), axis=0).real
+    vx = np.sum(vec * (hx @ vec), axis=0)
+    vy = np.sum(vec * (hy @ vec), axis=0)
     return en[:keep], vx, vy
 
 
-def transport(c, n_rad=20, n_ang=25, kmax=2.4, keep=16):
-    """Half circle of angles; time reversal supplies the other half."""
+def transport(c, n_ang, n_rad=20, kmax=2.4, keep=16):
+    """n_ang (odd) angles on a half circle; time reversal gives the rest."""
     x, w = np.polynomial.legendre.leggauss(n_rad)
     k, wk = kmax * (x + 1) / 2, kmax * w / 2
@@ -260,10 +269,8 @@
 
 # --- mobility tensor, contrasts and neglected effects --------------------
-ideal = transport(base)
-fine = transport(build(nb=16, width=11.0), n_rad=24, n_ang=29, kmax=2.5, keep=20)
-squeezed = transport(build(stress=-1.0))
-terr_a = transport(build(terrace=1.0))
-terr_b = transport(build(terrace=-1.0))
-steeper = transport(build(field=1.2 * FIELD))
+N_COARSE, N_MAIN, N_FINE = 25, 101, 91                # angles per half circle
+coarse = transport(base, N_COARSE)
+ideal = transport(base, N_MAIN)
+fine = transport(build(nb=15, width=11.0), N_FINE, n_rad=22, kmax=2.5, keep=20)
 for res in (ideal, fine):
     assert abs(split100(res)) < 2e-3 and abs(split110(res)) < 2e-3
@@ -273,7 +280,12 @@
 bal_fine = fine["bal110"] / fine["bal100"]
 assert abs(bal_ratio - 1) > 0.01 and abs(bal_fine - bal_ratio) < 0.005
+squeezed = transport(build(stress=-1.0), 51)
 assert squeezed["p110"] / squeezed["m110"] > 1.2
+terr_a = transport(build(terrace=1.0), 75)
+terr_b = transport(build(terrace=-1.0), 75)
 assert abs(split110(terr_a)) > 0.005
 assert abs(split110(terr_a) + split110(terr_b)) < 3e-3
+steeper = transport(build(field=1.2 * FIELD), N_COARSE)
+field_change = steeper["mean"] / coarse["mean"] - 1   # same mesh in both
 free_path = ideal["speed"] * TAU * 1e9                # nm
 lateral = KT / free_path * 1e4                        # eV/nm -> kV/cm
@@ -302,15 +314,18 @@
 print(f"mobility [100], [010]: {ideal['xx']:.2f}, {ideal['yy']:.2f} cm2/Vs")
 print(f"mobility [110], [1-10]: {ideal['p110']:.2f}, {ideal['m110']:.2f} cm2/Vs")
-print(f"relative splits 100/010, 110/1-10: {split100(ideal):.1e}, {split110(ideal):.1e}")
-print(f"same on finer mesh: {split100(fine):.1e}, {split110(fine):.1e}")
+print("relative splits 100/010 and 110/1-10:")
+for label, count, res in (("coarse angles", N_COARSE, coarse),
+                          ("main run", N_MAIN, ideal),
+                          ("larger basis", N_FINE, fine)):
+    print(f"  {label}, {2*count} directions: {split100(res):.1e}, {split110(res):.1e}")
 print(f"convergence shift of mobility: {100*shift:.3f} %")
 print(f"ballistic conductance [100]: {ideal['bal100']:.3f} mS/um")
 print(f"ballistic conductance [110]: {ideal['bal110']:.3f} mS/um")
-print(f"ballistic ratio [110]/[100], base and finer: {bal_ratio:.4f}, {bal_fine:.4f}")
+print(f"ballistic ratio [110]/[100], main and larger basis: {bal_ratio:.4f}, {bal_fine:.4f}")
 print(f"1 GPa compression on [110], mobility [110]: {squeezed['p110']:.1f} cm2/Vs")
 print(f"1 GPa compression on [110], mobility [1-10]: {squeezed['m110']:.1f} cm2/Vs")
 print(f"one terrace type, split 110/1-10: {100*split110(terr_a):.2f} %")
 print(f"other terrace type, split 110/1-10: {100*split110(terr_b):.2f} %")
-print(f"mobility change for 20 % higher well field: {100*(steeper['mean']/ideal['mean']-1):.1f} %")
+print(f"mobility change for 20 % higher well field: {100*field_change:.1f} %")
 print(f"lifetime broadening hbar/tau: {const.hbar/TAU/e*1e3:.1f} meV")
 print(f"rms hole speed: {ideal['speed']*100:.2e} cm/s")
```

The mended program passes:

```
Luttinger parameters (rough): 4.285 0.339 1.446
spin-orbit splitting (rough): 44 meV
deformation potentials b, d (rough): -2.1 -4.85 eV
compliances s11 s12 s44 (rough): 0.00768 -0.00214 0.01260 1/GPa
dielectric constant, lattice constant: 11.7, 0.543 nm
temperature, kT: 300 K, 25.85 meV
hole density, depletion density: 5.00e+12, 1.60e+12 cm^-2
well field: 0.505 MV/cm
relaxation time: 20 fs
bulk heavy-hole mass [100], [110]: 0.277, 0.569 m
naive mobility ratio [100]/[110] from these: 2.05
collision model, lifetime max/min on contour: 1.218
collision model, sigma_xx/sigma_yy - 1: -1.6e-13
same with roughness lengths 2 and 1 nm: 0.300
toy band drift [110]/[100] - 1, kick 0.01: -4.8e-05
toy band drift [110]/[100] - 1, kick 0.3: -0.0399
lowest level, six-band and Airy: 164.90, 164.90 meV
next two pairs above it: 13.9, 56.4 meV
Fermi level above lowest level: -30.8 meV
subband mass at k=0 [100], [110]: 0.3404, 0.3404 m
apparent mass at k=0.8/nm [100], [110]: 0.837, 1.472 m
mobility [100], [010]: 48.64, 48.64 cm2/Vs
mobility [110], [1-10]: 48.63, 48.64 cm2/Vs
relative splits 100/010 and 110/1-10:
  coarse angles, 50 directions: -4.1e-05, 3.5e-03
  main run, 202 directions: 2.9e-05, -8.7e-05
  larger basis, 182 directions: 2.1e-04, 1.6e-04
convergence shift of mobility: 0.322 %
ballistic conductance [100]: 9.380 mS/um
ballistic conductance [110]: 9.260 mS/um
ballistic ratio [110]/[100], main and larger basis: 0.9872, 0.9853
1 GPa compression on [110], mobility [110]: 121.3 cm2/Vs
1 GPa compression on [110], mobility [1-10]: 25.0 cm2/Vs
one terrace type, split 110/1-10: -6.31 %
other terrace type, split 110/1-10: 6.31 %
mobility change for 20 % higher well field: 0.6 %
lifetime broadening hbar/tau: 32.9 meV
rms hole speed: 1.15e+07 cm/s
mean free path: 2.30 nm
lateral field giving kT per free path: 113 kV/cm
tests ok
```
